\section*{How Multiple Scattering Suppresses Soft Bremsstrahlung in Lead}

\section*{Question}

A fast electron that scatters on isolated nuclei emits soft photons with the spectrum $dN/dk\propto 1/k$. In dense matter it may scatter many times while one photon is being emitted. Over what length is a photon formed, below what photon energy does multiple scattering change the spectrum, what power law replaces $1/k$, and how large is the effect for a 100 GeV electron in lead?

\section*{Answer}

\subsection*{The formation length}

I set $\hbar=c=1$ and $\alpha=e^2/4\pi$, and restore $\hbar c$ in the main results. The electron has energy $E=\gamma m$ with $\gamma\gg1$, and the photon has energy $k$. For collinear emission the medium must take up the longitudinal momentum $q=p-p'-k$. With $E'=E-k\gg m$ and $p\simeq E-m^2/2E$,
\begin{equation}
q\simeq (E-E'-k)-\frac{m^2}{2E}+\frac{m^2}{2E'}=\frac{m^2k}{2E(E-k)} .
\end{equation}
Emission amplitudes from points a distance $z$ apart differ by the phase $qz$. They add coherently until this phase is about one radian, which defines
\begin{equation}
l_f=\frac1q=\frac{2\hbar c\,E(E-k)}{(mc^2)^2k}\;\longrightarrow\;\frac{2\gamma^2\hbar c}{k}\qquad(k\ll E).
\end{equation}
From here on $k\ll E$ unless recoil is mentioned. If the velocity makes a small angle $\theta$ with the photon direction, the classical phase grows at the rate
\begin{equation}
k(1-\beta\cos\theta)\simeq\frac k2\left(\frac1{\gamma^2}+\theta^2\right),
\label{phase}
\end{equation}
since $\beta\simeq1-1/2\gamma^2$ and $\cos\theta\simeq1-\theta^2/2$. An angle larger than $1/\gamma$ therefore shortens the formation length.

\subsection*{Radiation from one kick}

The classical energy spectrum at small angles is
\begin{equation}
\frac{dW}{dk\,d^2\theta}=\frac{\alpha k^2}{4\pi^2}\left|\int dt\,\boldsymbol\theta(t)e^{i\varphi(t)}\right|^2 ,
\label{classical}
\end{equation}
with $\dot\varphi$ given by (\ref{phase}). For a sudden change $\boldsymbol\theta_1\to\boldsymbol\theta_2$, the two half-line integrals are $\boldsymbol\theta_1/i\dot\varphi_1$ and $-\boldsymbol\theta_2/i\dot\varphi_2$. Put $\mathbf x=\gamma\boldsymbol\theta$, $D=1+x^2$ and $w=\gamma|\boldsymbol\theta_1-\boldsymbol\theta_2|$. Then
\begin{equation}
\frac{dW}{dk}=\frac{\alpha}{\pi^2}\int d^2x\left|\frac{\mathbf x_1}{D_1}-\frac{\mathbf x_2}{D_2}\right|^2 .
\end{equation}
Using $x^2=D-1$ and $2\mathbf x_1\!\cdot\mathbf x_2=D_1+D_2-2-w^2$, the terms $1/D_1$ and $1/D_2$ cancel, and the integrand becomes
\begin{equation}
\frac{2+w^2}{D_1D_2}-\frac1{D_1^2}-\frac1{D_2^2}.
\end{equation}
Each of the last two terms integrates to $-\pi$. For the first, combine denominators with a parameter $v$ and shift $\mathbf x$; with $X=v(1-v)$,
\begin{equation}
\int\frac{d^2x}{D_1D_2}=\int_0^1\!dv\int\frac{d^2x}{(1+x^2+w^2X)^2}=\pi\int_0^1\frac{dv}{1+w^2X}.
\end{equation}
Hence
\begin{equation}
\frac{dW}{dk}=\frac{2\alpha}{\pi}R(w),\qquad
R(w)=w^2\int_0^1dv\,\frac{\frac12-X}{1+w^2X}.
\label{kick}
\end{equation}
Since $\int X\,dv=1/6$, $R\to w^2/3$ for small $w$, so a weak kick radiates $dW/dk=2\alpha w^2/3\pi$.

\subsection*{Scattering strength and the threshold}

Let $Q$ be the mean square scattering angle per unit length. When kicks radiate independently, $dW/dk\,dz=(2\alpha/3\pi)\gamma^2Q$. I define the radiation length $X_0$ by the soft unsuppressed spectrum $k\,dN/dk\,dz=4/(3X_0)$. Because $dW=k\,dN$,
\begin{equation}
\frac{2\alpha}{3\pi}\gamma^2Q=\frac4{3X_0}\quad\Longrightarrow\quad Q=\frac{2\pi}{\alpha\gamma^2X_0}.
\end{equation}
This is an effective $Q$: large kicks enter with their radiating power $3R(w)$ in place of $w^2$.

Scattering matters when the angle collected over $l_f$ reaches the radiation angle $1/\gamma$. Their squared ratio is
\begin{equation}
K\equiv\gamma^2Ql_f=\frac{2\pi}{\alpha X_0}\frac{2\gamma^2}{k}=\frac{k_{\rm LPM}}k ,
\end{equation}
where
\begin{equation}
k_{\rm LPM}=\frac{E^2}{E_{\rm LPM}},\qquad
E_{\rm LPM}=\frac{\alpha(mc^2)^2X_0}{4\pi\hbar c}.
\end{equation}
Two energies must be kept apart. The Landau-Pomeranchuk-Migdal energy $E_{\rm LPM}$ is a constant of the material, to be compared with the electron energy; the photon threshold is $k_{\rm LPM}$, which grows as $E^2$. Keeping recoil in $l_f$ changes the condition to $E(E-k)=kE_{\rm LPM}$, or $k=E^2/(E+E_{\rm LPM})$. At the soft threshold $l_f=2\gamma^2/k_{\rm LPM}=\alpha X_0/2\pi$, independent of $E$.

\subsection*{The new power law}

Below threshold the angle itself limits the length. Let $l=rl_f$ be the actual formation length and insert $\theta^2=Ql$ in (\ref{phase}):
\begin{equation}
r=\frac1{1+\gamma^2Ql}=\frac1{1+Kr},\qquad r=\frac{\sqrt{1+4K}-1}{2K}.
\end{equation}
The radiation rate falls by the same factor, because $\gamma^2Q=Q/\gamma^{-2}$ is replaced by $Q/(\gamma^{-2}+\theta^2)=r\gamma^2Q$. For $K\gg1$, $r\to K^{-1/2}$, so
\begin{equation}
\frac{dN}{dk\,dz}\simeq\frac4{3X_0k}\sqrt{\frac{k}{k_{\rm LPM}}}\propto\frac1{\sqrt k}.
\end{equation}
For $K\ll1$, $r\to1$ and the $1/k$ law returns.

\subsection*{What the estimate misses: the coefficient}

The coefficient follows from averaging (\ref{classical}) over Gaussian diffusion of the direction. Write the square as a double time integral. Per unit time it gives $2\,{\rm Re}\int_0^\infty d\tau$ of a correlation between times separated by $\tau$. Integrating over photon directions is the same as integrating over the initial angle. With $s=k\tau/2\gamma^2$, define
\begin{equation}
\mathbf F(\mathbf x,s)=\left\langle\mathbf x(s)\,e^{-i\int_0^s(1+x^2)ds'}\right\rangle_{\mathbf x(0)=\mathbf x}.
\end{equation}
The mean square change of $\mathbf x$ is $\gamma^2Q\tau=Ks=4as$, with $a=K/4$. Two-dimensional diffusion then gives
\begin{equation}
\partial_s\mathbf F=a\nabla^2\mathbf F-i(1+x^2)\mathbf F,\qquad\mathbf F(\mathbf x,0)=\mathbf x .
\end{equation}
Integrating over $s$ and writing $\int\mathbf F\,ds=\hat{\mathbf x}\,g(x)$,
\begin{equation}
a\left(g''+\frac{g'}x-\frac g{x^2}\right)-i(1+x^2)g=-x .
\label{radial}
\end{equation}
The changes of variable turn the rate into $(2\alpha k/\pi\gamma^2)J$ with $J={\rm Re}\int_0^\infty x^2g\,dx$. The unsuppressed rate is $(2\alpha/3\pi)\gamma^2Q=\alpha kK/3\pi\gamma^2$, because $\gamma^2Q=K/l_f=Kk/2\gamma^2$. The suppression factor is their ratio, $S=6J/K=3J/2a$.

Try $\mathbf F=\mathbf xA(s)e^{-B(s)x^2/2}$. Since $\nabla^2(\mathbf xe^{-Bx^2/2})=(B^2x^2-4B)\mathbf xe^{-Bx^2/2}$, matching powers of $x^2$ gives
\begin{equation}
B'=2i-2aB^2,\qquad \frac{A'}A=-i-4aB .
\end{equation}
With $B(0)=0$, $A(0)=1$ and $\lambda^2=4ia$, the solution is
\begin{equation}
B=\frac\lambda{2a}\tanh\lambda s,\qquad A=\frac{e^{-is}}{\cosh^2\lambda s}.
\end{equation}
The radial integral $\int_0^\infty x^3e^{-Bx^2/2}dx=2/B^2$ then leads to
\begin{equation}
J={\rm Re}\int_0^\infty ds\,\frac{2A}{B^2}={\rm Re}\left[-2ia\int_0^\infty ds\,\frac{e^{-is}}{\sinh^2\lambda s}\right].
\end{equation}
The singular part at $s=0$ is the straight-line term, obtained by replacing $\sinh\lambda s$ with $\lambda s$. It does not depend on $a$, and at $a=0$ equation (\ref{radial}) has an imaginary $g$, hence no radiation. I subtract it, multiply by $3/2a$, put $t=\lambda s$ and rotate the contour to real $t$; the poles lie on the imaginary axis and are not crossed:
\begin{equation}
S={\rm Re}\left[\frac{3i}\lambda\int_0^\infty dt\,e^{-it/\lambda}\left(\frac1{t^2}-\frac1{\sinh^2t}\right)\right],\quad \lambda=\sqrt K\,e^{i\pi/4}.
\label{S}
\end{equation}
For small $K$ the bracket is $1/3$ over the range that matters, and $i\int_0^\infty e^{-is}ds=1$ gives $S\to1$. For large $K$ the exponential tends to 1 and the integral is $[\coth t-1/t]_0^\infty=1$, so
\begin{equation}
S\to{\rm Re}\frac{3i}\lambda=\frac3{\sqrt2}\sqrt{\frac k{k_{\rm LPM}}}.
\end{equation}
The simple argument has the right power, but its coefficient is too small by $3/\sqrt2\simeq2.12$. The two asymptotes of $S$ cross at $k=2k_{\rm LPM}/9$, so suppression becomes strong well below the nominal threshold. A finite-difference solution of (\ref{radial}) agrees with (\ref{S}) to 0.2\% at five values of $K$ between 0.1 and $10^4$.

\subsection*{The lower end of the square-root range}

For $k$ far above atomic binding energies the refractive index is $1-\omega_p^2/2k^2$, with $\omega_p^2=4\pi\alpha n_aZ/m$ and $n_a$ the atom density. This adds $\omega_p^2/k^2$ to the bracket in (\ref{phase}), so $\gamma^{-2}$ becomes $M\gamma^{-2}$ with $M=1+(\gamma\omega_p/k)^2$. The unsuppressed rate and $l_f$ each fall by $M$, and the squared angle to be reached rises by $M$. Hence $K\to K/M^2$ and
\begin{equation}
S_M(K)=\frac1M\,S\!\left(\frac K{M^2}\right).
\end{equation}
When $K\gg M^2$, $M$ cancels and the square-root law survives. When $K\ll M^2$ and $k\ll\gamma\omega_p$, so that $M\gg1$, $S_M\to1/M\propto k^2$ and, with $Q$ held fixed, $dN/dk\propto k$. Setting $K=M^2$ with $M\simeq(\gamma\omega_p/k)^2$ gives the changeover
\begin{equation}
k_d=\left[\frac{(\gamma\hbar\omega_p)^4}{k_{\rm LPM}}\right]^{1/3}\propto E^{2/3}.
\end{equation}
The ratio $k_{\rm LPM}/k_d$ grows as $E^{4/3}$: high electron energy opens the square-root range.

\subsection*{The radiation length of lead}

Take a nucleus with potential $Z\alpha e^{-r/a_s}/r$, where $a_s=\frac12(3\pi/4)^{2/3}a_0Z^{-1/3}$ is the Thomas-Fermi length and $a_0$ the Bohr radius. In Born approximation the cross section for transverse momentum $p_T=mw$ is $d\sigma/d^2p_T=4Z^2\alpha^2/(p_T^2+a_s^{-2})^2$. Summing (\ref{kick}) over collisions and equating to $4/(3X_0)$,
\begin{equation}
\frac1{X_0}=\frac{4\alpha^3Z^2n_aL}{m^2},\quad
L=3\int_0^\infty\frac{wR(w)\,dw}{(w^2+\epsilon^2)^2},\quad\epsilon=\frac1{ma_s}.
\end{equation}
Split the integral at $\delta$ with $\epsilon\ll\delta\ll1$. Below $\delta$, $3R=w^2$ gives $\ln(\delta/\epsilon)-\frac12$. Above it, $\epsilon$ drops out and $\int_\delta^\infty dw/[w(1+w^2X)]\simeq-\ln\delta-\frac12\ln X$. With $\int\ln X\,dv=-2$ and $\int X\ln X\,dv=-5/18$, this part is $-\ln\delta+\frac{13}{12}$. Therefore $L=\ln(ma_s)+\frac7{12}$.

For lead, $ma_s=27.9$ and $L=3.33+0.58=3.91$. A rough density of 11 g/cm$^3$ and a molar mass of 207 g/mol give $n_a=3.20\times10^{22}$ cm$^{-3}$ and $X_0=0.51$ cm. Then
\begin{equation}
E_{\rm LPM}=7.68\ \frac{\rm TeV}{\rm cm}\times0.512\ {\rm cm}\simeq3.9\ {\rm TeV}.
\end{equation}
This leaves out the detailed shape of the screened potential, Coulomb corrections to the Born approximation, and radiation in collisions with atomic electrons. The rough accepted value $X_0\simeq0.56$ cm gives 4.3 TeV, so about 4 TeV is a fair statement.

\subsection*{The size of the effect at 100 GeV}

With the computed $X_0$, $k_{\rm LPM}=(0.1\ {\rm TeV})^2/3.94\ {\rm TeV}\simeq2.5$ GeV, where $l_f\simeq6\ \mu$m. Recoil lowers the threshold by 2.5\%. The asymptotes cross at 0.56 GeV. The table gives results of the diffusion model at fixed $Q$, apart from $l_f$ and the simple estimate $r$. The exponent is the local power of $k$ in $dN/dk$ in that model, with polarization included.

\begin{center}
\begin{tabular}{rrrrrr}
$k$ (MeV) & $l_f$ ($\mu$m) & $r$ & $S$ & $S_M$ & exponent\\
1000 & 15 & 0.46 & 0.72 & 0.72 & $-0.77$\\
100 & 151 & 0.18 & 0.34 & 0.34 & $-0.60$\\
30 & 504 & 0.10 & 0.20 & 0.20 & $-0.53$\\
10 & 1511 & 0.06 & 0.12 & 0.11 & $-0.40$\\
1 & 15114 & 0.02 & 0.04 & 0.007 & $0.94$
\end{tabular}
\end{center}

At 100 MeV, $K=2540/100=25.4$ and $r=(\sqrt{102.6}-1)/50.8=0.18$, while the diffusion result is 0.34: in this model two thirds of the photons are missing. At $k_{\rm LPM}$ itself the model gives $S=0.86$, a loss of 14\%. The growth of $Q$ discussed at the end makes the true losses smaller.

The plasma energy is 60 eV, so $\gamma\hbar\omega_p=11.8$ MeV and $k_d\simeq2$ MeV. Polarization already bends the exponent at 10 MeV, five times higher. At this energy the spectrum thus passes through the slope $-\frac12$ between 30 and 10 MeV without a long stretch of pure $1/\sqrt k$. Without polarization the slope in the diffusion model does approach the limit, reaching $-0.506$ at $K=10^4$.

Two further limits apply. First, the target must be much thinner than $X_0$, so that the electron keeps nearly all its energy, yet thick enough that the extra radiation from its two faces is a small part of the total. The second condition requires at least a thickness much larger than $l=rl_f$, which is about 0.09 mm at 10 MeV. It requires more where polarization is strong, because the amplitude $\mathbf x/(1+x^2)$ in vacuum becomes $\mathbf x/(M+x^2)$ in the medium. Even without scattering, this change makes each face radiate $dW/dk=(\alpha/\pi)\{[(M+1)/(M-1)]\ln M-2\}$. At 1 MeV the two faces together give 0.014, comparable to the bulk radiation from a whole radiation length. The last row of the table therefore describes the bulk alone, not the total from a thin target. Where polarization is weak, a target much thinner than $l$ acts as a single kick, and by (\ref{kick}) its $dW/dk$ is independent of $k$, which restores $dN/dk\propto1/k$. Second, $Q$ was held fixed. The logarithm $L$ collects kicks from the screening angle $w\sim\epsilon$ up to $w\sim1$, the width of the radiation pattern, above which $R$ no longer grows as $w^2$. For $K\gg1$ the relevant angles grow to $\gamma\theta\sim K^{1/4}$, which moves the upper end to $w\sim K^{1/4}$, so $L$ should grow by about $\frac14\ln K$. At 10 MeV that is 1.4 on top of 3.9. Since the rate varies as $Qr\propto\sqrt Q$, this logarithm alone would raise $S$ by 16\%. The constant that accompanies it, which this argument does not supply, raises $S$ further, to a total of somewhat over 20\%. The diffusion model omits this slow correction to the square-root law. Polarization has a similar effect. It widens the radiation pattern to $w\sim\sqrt M$, so where $S_M\simeq1/M$ the logarithm grows by about $\frac12\ln M$. At 1 MeV that is 2.5 on top of 3.9, and since the rate there varies as $Q$ itself, the true bulk $S_M$ is about 60\% above the value in the table. The numerical output gives the remaining values.

\section*{Numbers as computed}
\begin{verbatim}
electron rest energy            0.5110 MeV
electron energy E               100 GeV
gamma                           1.9570e+05
lead: Z, molar mass             82, 207 g/mol
lead: density (rough input)     11 g/cm^3
lead: atom density              3.200e+22 cm^-3
Thomas-Fermi length/Compton     27.93
logarithm L, closed form        3.913
logarithm L, quadrature         3.914
radiation length X0             0.512 cm
E_LPM per cm of X0              7.68 TeV/cm
E_LPM of lead, computed X0      3.94 TeV
rough accepted X0 (input)       0.56 cm
E_LPM of lead, rough X0         4.3 TeV
scattering constant sqrt(Q X0)E 14.99 MeV
k_LPM = E^2/E_LPM               2540 MeV
threshold with recoil, formula  2477 MeV
threshold with recoil, search   2478 MeV
soft l_f at k_LPM               5.95 um
asymptotes cross at 2k_LPM/9    564 MeV
S at k = k_LPM                  0.861
S at k = 2k_LPM/9               0.621
S*sqrt(K) at K=1e4, numerical   2.098
limit 3/sqrt(2)                 2.121
exponent of dN/dk at K=1e4      -0.506
plasma energy of lead           60.2 eV
gamma * plasma energy           11.77 MeV
lower end k_d of sqrt range     1.96 MeV
Monte Carlo amplitude           -0.613-0.190j
Gaussian amplitude              -0.615-0.188j
Columns: k in MeV; l_f in um (no scattering); estimate r;
S; S with polarization; exponent of dN/dk without, with it
  5000      2.87  0.7296  0.9303  0.93031  -0.914  -0.913
  1000     14.96  0.4608  0.7209  0.72086  -0.765  -0.765
   300     50.23  0.2897  0.5104  0.51010  -0.666  -0.665
   100    150.99  0.1797  0.3405  0.33952  -0.602  -0.598
    30    503.65  0.1029  0.2048  0.20124  -0.558  -0.531
    10   1511.24  0.0608  0.1243  0.11325  -0.534  -0.396
     3   5037.81  0.0338  0.0702  0.04172  -0.519   0.177
     1  15113.75  0.0196  0.0412  0.00709  -0.511   0.935
\end{verbatim}
